# Magnetic moment of a ferroelectric vortex disk during circulation reversal: a numerical check

```python
"""
Result under test: when a polarization vortex in a disk reverses circulation,
the time-averaged axial magnetic moment has magnitude
    m_mean = 2 pi h R^3 P0 / (3 T).
R radius, h thickness, P0 polarization magnitude, T reversal time.
The toroidal moment is G = (1/2) integral of r x P over the volume, and
m = dG/dt, apart from orbital motion of the charges inside each cell.
All quantities are in SI units unless a name or a label says otherwise.
Material parameters are rough values for a lead titanate type ferroelectric;
the polarization is well below the bulk value of lead titanate itself.
"""
import numpy as np
from scipy import constants as const

nm, ps = 1e-9, 1e-12
mu_B = const.physical_constants["Bohr magneton"][0]
e, kB, amu = const.e, const.k, const.atomic_mass

R, h, P0, T = 5 * nm, 5 * nm, 0.5, 1 * ps
cell = 0.4 * nm            # lattice parameter
Z = 7.0                    # mode charge in units of e
body_mass = 48 * amu       # mass of each of the two bodies in a cell
mode_frequency = 3e12      # polar mode, Hz
temperature = 300.0
core = 1.0 * nm            # core radius in the end states
dead = cell                # unpolarized surface layer
drive_field = 1e8          # V/m, rough switching field

volume = np.pi * R**2 * h
G0 = np.pi * h * R**3 * P0 / 3
m_mean = 2 * G0 / T
current = 2 * P0 * h * R / T
loop_area = np.pi * R**2 / 3
n_cells = volume / cell**3
shift = P0 * cell**3 / (Z * e)
m_local = 0.5 * P0 * volume * shift * np.pi / T

# ---- Explicit moving charges on a mesh finer than the crystal lattice; anions stay at rest ----
d = 0.1 * nm
axis = (np.arange(-50, 50) + 0.5) * d
X, Y = np.meshgrid(axis, axis, indexing="ij")
inside = X**2 + Y**2 < R**2
x, y = X[inside], Y[inside]
rho = np.hypot(x, y)
layers = round(h / d)
charge = Z * e * (d / cell)**3      # keeps the real displacement size

nodes, weights = np.polynomial.legendre.leggauss(81)
fraction = (nodes + 1) / 2          # time divided by T
weights = weights / 2


def displacement(s, path):
    """In-plane cation displacement at time s*T."""
    azimuthal = np.cos(np.pi * s)
    radial = 0.0
    if path == "amplitude":
        azimuthal = 1 - 2 * s
    elif path == "radial":
        radial = np.sin(np.pi * s)
    # for path "axial" the remaining component is along z
    ux = shift * (-azimuthal * y + radial * x) / rho
    uy = shift * (azimuthal * x + radial * y) / rho
    return ux, uy


def charge_moment(s, path):
    """Axial moment (1/2) sum q r x v of the moving cations."""
    ds = 1e-5
    ax, ay = displacement(s - ds, path)
    bx, by = displacement(s + ds, path)
    vx, vy = (bx - ax) / (2 * ds * T), (by - ay) / (2 * ds * T)
    ux, uy = displacement(s, path)
    return 0.5 * charge * layers * np.sum((x + ux) * vy - (y + uy) * vx)


history = {p: np.array([charge_moment(s, p) for s in fraction])
           for p in ("amplitude", "axial", "radial")}
lattice_mean = {p: -np.sum(weights * m) for p, m in history.items()}
peak_axial = np.max(-history["axial"])
assert abs(lattice_mean["amplitude"] / m_mean - 1) < 5e-3
assert abs(lattice_mean["axial"] / m_mean - 1) < 5e-3
assert np.ptp(history["amplitude"]) < 1e-5 * m_mean
assert abs(peak_axial / (np.pi / 2 * m_mean) - 1) < 5e-3
# radial turning adds the orbital moment inside the cells
extra = lattice_mean["radial"] - lattice_mean["axial"]
assert abs(extra / m_local - 1) < 1e-2

# ---- Core expelled through the rim, opposite core enters ----
gn, gw = np.polynomial.legendre.leggauss(70)
r1 = R * (gn + 1) / 2
phi = np.arange(160) * 2 * np.pi / 160
RR, PH = np.meshgrid(r1, phi, indexing="ij")
QX, QY = RR * np.cos(PH), RR * np.sin(PH)
dV = (gw * R / 2 * r1)[:, None] * (2 * np.pi / 160) * h


def expelled_core(s):
    a = np.pi * s
    wx = -QY * np.cos(a)
    wy = QX * np.cos(a) - R * np.sin(a)
    norm = np.sqrt(wx**2 + wy**2 + core**2)
    return P0 * wx / norm, P0 * wy / norm


def field_moment(s, origin_x=0.0):
    ds = 1e-5
    ax, ay = expelled_core(s - ds)
    bx, by = expelled_core(s + ds)
    jx, jy = (bx - ax) / (2 * ds * T), (by - ay) / (2 * ds * T)
    return 0.5 * np.sum(dV * ((QX - origin_x) * jy - QY * jx))


S = np.sqrt(R**2 + core**2)
core_factor = (S**3 - 3 * core**2 * S + 2 * core**3) / R**3
m_path = np.array([field_moment(s) for s in fraction])
m_moved = np.array([field_moment(s, R) for s in fraction])
path_mean = -np.sum(weights * m_path)
moved_mean = -np.sum(weights * m_moved)
path_peak = np.max(np.abs(m_path))
origin_change = np.max(np.abs(m_moved - m_path))
assert abs(path_mean / (core_factor * m_mean) - 1) < 1e-3
assert abs(moved_mean / path_mean - 1) < 1e-3
assert origin_change > 0.1 * m_mean      # the instantaneous value does change

# ---- Closure domains and unpolarized surface layers ----
# The four quadrant domains leave bound charge on the round rim,
# so they do not close the flux completely in a disk.
closure_factor = 2 * np.sqrt(2) / np.pi
side = np.abs(x) > np.abs(y)
px = np.where(side, 0.0, -np.sign(y))
py = np.where(side, np.sign(x), 0.0)
closure_sum = np.sum(x * py - y * px) / np.sum(rho)
assert abs(closure_sum / closure_factor - 1) < 5e-3
dead_factor = (1 - dead / R)**3 * (1 - 2 * dead / h)
z = (np.arange(layers) + 0.5) * d - h / 2
live_layers = np.sum(np.abs(z) < h / 2 - dead)
dead_sum = np.sum(rho[rho < R - dead]) * live_layers / (np.sum(rho) * layers)
assert abs(dead_sum / dead_factor - 1) < 1e-2

# ---- Thermal fluctuation of the moment ----
reduced_mass = body_mass / 2
m_thermal = 0.5 * Z * e * np.sqrt(
    n_cells * R**2 / 2 * kB * temperature / reduced_mass)
rng = np.random.default_rng(7)
count = int(round(n_cells))
rr = R * np.sqrt(rng.random(count))
angle = 2 * np.pi * rng.random(count)
tx, ty = rr * np.cos(angle), rr * np.sin(angle)
v_body = np.sqrt(kB * temperature / body_mass)
samples = []
for _ in range(15):
    v = v_body * rng.standard_normal((4, 100, count))
    samples.append(0.5 * Z * e * ((v[1] - v[3]) @ tx - (v[0] - v[2]) @ ty))
thermal_sampled = np.std(np.concatenate(samples))
# 1500 samples give a statistical error near 2 percent
assert abs(thermal_sampled / m_thermal - 1) < 0.08

omega = 2 * np.pi * mode_frequency
noise_factor = 2 / (omega * T)
for trial in np.linspace(0.8, 1.2, 41) * omega:
    c = np.sum(weights * np.cos(trial * T * fraction))
    s = np.sum(weights * np.sin(trial * T * fraction))
    assert np.hypot(c, s) <= 2 / (trial * T) * (1 + 1e-9)
m_noise_mean = m_thermal * noise_factor

# ---- Electric drive: curl-free field and induction ----
def potential(a, b):
    return np.exp(a / 4) * np.cos(b / 3 + 0.4) + 0.1 * a**2 * b


xn, yn, step = QX / nm, QY / nm, 1e-4
ex = -(potential(xn + step, yn) - potential(xn - step, yn)) / (2 * step)
ey = -(potential(xn, yn + step) - potential(xn, yn - step)) / (2 * step)
coupling = np.sum(dV * (-ex * np.sin(PH) + ey * np.cos(PH)))
assert abs(coupling) < 1e-6 * np.sum(dV * np.hypot(ex, ey))

delta_B = 2 * drive_field * T / R
# Faraday's law on an off-centre ellipse for the field E_phi = E rho/R
lx, ly = R * (0.3 + 0.5 * np.cos(phi)), R * (0.1 + 0.2 * np.sin(phi))
dlx, dly = -0.5 * R * np.sin(phi), 0.2 * R * np.cos(phi)
emf = np.mean(drive_field / R * (-ly * dlx + lx * dly)) * 2 * np.pi
flux_rate = delta_B / T * np.pi * 0.5 * 0.2 * R**2
assert abs(emf / flux_rate - 1) < 1e-10


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (material values are rough)")
show("disk radius R", R / nm, "nm", ".1f")
show("disk thickness h", h / nm, "nm", ".1f")
show("polarization P0", P0 * 100, "uC/cm2", ".0f")
show("reversal time T", T / ps, "ps", ".1f")
show("lattice cell", cell / nm, "nm", ".1f")
show("mode charge", Z, "e", ".0f")
show("mass of each body in a cell", body_mass / amu, "u", ".0f")
show("polar mode frequency", mode_frequency / 1e12, "THz", ".0f")
show("temperature", temperature, "K", ".0f")
show("core radius a in the end states", core / nm, "nm", ".1f")
show("unpolarized layer", dead / nm, "nm", ".1f")
show("switching field", drive_field / 1e8, "MV/cm", ".0f")
print("MAIN ESTIMATE")
show("rate of change 2 P0/T", 2 * P0 / T, "A/m2", ".3e")
show("initial toroidal moment G0", G0, "C m2", ".3e")
show("circulating current", current * 1e6, "uA", ".1f")
show("mean loop area", loop_area / nm**2, "nm2", ".2f")
show("mean moment", m_mean, "A m2", ".3e")
show("mean moment", m_mean / mu_B, "mu_B", ".1f")
show("fine-mesh charge sum, constant rate",
     lattice_mean["amplitude"] / mu_B, "mu_B", ".1f")
print("PATHS")
show("peak, uniform axial rotation", np.pi / 2 * m_mean / mu_B, "mu_B", ".1f")
show("mean, core expulsion", path_mean / mu_B, "mu_B", ".1f")
show("same mean, origin moved by R", moved_mean / mu_B, "mu_B", ".1f")
show("peak, core expulsion, about centre", path_peak / mu_B, "mu_B", ".1f")
show("largest instant change, origin moved by R",
     origin_change / mu_B, "mu_B", ".1f")
print("NEGLECTED EFFECTS, EACH ALONE")
for name, factor in (("core", core_factor), ("closure domains", closure_factor),
                     ("surface layers", dead_factor)):
    show(name + " factor", factor, "", ".3f")
    show("mean moment with " + name, factor * m_mean / mu_B, "mu_B", ".1f")
show("number of cells", n_cells, "", ".0f")
show("polar displacement", shift / nm, "nm", ".4f")
show("local orbital moment, single radial half-turn", m_local / mu_B, "mu_B")
show("thermal rms moment, instantaneous", m_thermal / mu_B, "mu_B", ".1f")
show("thermal rms moment, sampled", thermal_sampled / mu_B, "mu_B", ".1f")
show("thermal rms of T-average, upper bound for harmonic wells", m_noise_mean / mu_B, "mu_B")
show("retardation ratio R/(cT)", R / (const.c * T), "", ".1e")
show("field change for inductive drive", delta_B, "T", ".1e")
print("all good")
```

Running it gives:

```
INPUTS (material values are rough)
disk radius R: 5.0 nm
disk thickness h: 5.0 nm
polarization P0: 50 uC/cm2
reversal time T: 1.0 ps
lattice cell: 0.4 nm
mode charge: 7 e
mass of each body in a cell: 48 u
polar mode frequency: 3 THz
temperature: 300 K
core radius a in the end states: 1.0 nm
unpolarized layer: 0.4 nm
switching field: 1 MV/cm
MAIN ESTIMATE
rate of change 2 P0/T: 1.000e+12 A/m2
initial toroidal moment G0: 3.272e-34 C m2
circulating current: 25.0 uA
mean loop area: 26.18 nm2
mean moment: 6.545e-22 A m2
mean moment: 70.6 mu_B
fine-mesh charge sum, constant rate: 70.7 mu_B
PATHS
peak, uniform axial rotation: 110.9 mu_B
mean, core expulsion: 67.3 mu_B
same mean, origin moved by R: 67.3 mu_B
peak, core expulsion, about centre: 131.7 mu_B
largest instant change, origin moved by R: 180.9 mu_B
NEGLECTED EFFECTS, EACH ALONE
core factor: 0.954
mean moment with core: 67.3 mu_B
closure domains factor: 0.900
mean moment with closure domains: 63.5 mu_B
surface layers factor: 0.654
mean moment with surface layers: 46.2 mu_B
number of cells: 6136
polar displacement: 0.0285 nm
local orbital moment, single radial half-turn: 0.95 mu_B
thermal rms moment, instantaneous: 5.4 mu_B
thermal rms moment, sampled: 5.3 mu_B
thermal rms of T-average, upper bound for harmonic wells: 0.57 mu_B
retardation ratio R/(cT): 1.7e-05
field change for inductive drive: 4.0e+04 T
all good
```
